# Peak position and linewidth of a bulk direct-gap LED spectrum

**Question**

My notes give the spontaneous emission spectrum of a bulk direct-gap semiconductor as

$$I(E)\propto\sqrt{E-E_g}\;e^{-E/kT},\qquad E>E_g,$$

and ask me to show that it peaks $kT/2$ above the gap and has a full width at half maximum (FWHM) of about $1.8\,kT$. I can differentiate to find the peak, but the half-maximum condition leaves me with $x$ both under a square root and in an exponent, and I can't isolate it. Where does the 1.8 come from? I would also like to know where the formula itself comes from, and whether I can trust the width for a real infrared LED.

**Answer**

You are stuck because the half-maximum equation has no solution in elementary functions. It has two roots, which a short iteration gives to as many digits as you want, and 1.8 is their difference. The origin of the formula comes first, because its assumptions decide how far the width can be trusted.

**Where the two factors come from**

A photon carries very little momentum on the scale of the crystal, so an electron recombines with a hole at the same wavevector $k$. With parabolic bands, the electron has kinetic energy $\varepsilon_e=\hbar^2k^2/2m_e$ and the hole has $\varepsilon_h=\hbar^2k^2/2m_h$. The photon energy is therefore

$$E=E_g+\varepsilon_e+\varepsilon_h=E_g+\frac{\hbar^2k^2}{2\mu},\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h}.$$

The number of states inside a sphere of radius $k$ grows as $k^3$, that is, as $(E-E_g)^{3/2}$. Its derivative with respect to $E$ is the number of states per unit photon energy, which is proportional to $\sqrt{E-E_g}$.

Emission also needs an electron in the upper state and a hole in the lower one. Let $F_e$ and $F_h$ be the quasi-Fermi levels of the two carriers, and $E_c$ and $E_v$ the band edges. If both occupations are small, they are Boltzmann factors, and their product is

$$e^{(F_e-E_c-\varepsilon_e)/kT}\,e^{(E_v-F_h-\varepsilon_h)/kT}
=e^{(F_e-F_h)/kT}\,e^{-(E_g+\varepsilon_e+\varepsilon_h)/kT}
=e^{(F_e-F_h)/kT}\,e^{-E/kT},$$

because $E_c-E_v=E_g$. The first factor does not depend on $E$. The two masses have dropped out of the exponent.

This can be checked by direct counting. I summed over $160^3$ points in one octant of $k$ space, weighting each with the separate electron and hole factors, and sorted the result into 24 equal bins from $E-E_g=0$ to $6kT$. After normalisation, the bins agree with $\sqrt{E-E_g}\,e^{-E/kT}$ to within 0.33%.

The formula also takes the optical matrix element as constant, treats slowly varying powers of $E$ as constant, and assumes a sharp gap, no electron-hole attraction and no reabsorption.

**The peak**

Measure energy from the gap in units of $kT$:

$$x=\frac{E-E_g}{kT},\qquad E=E_g+x\,kT.$$

Then

$$\sqrt{E-E_g}\;e^{-E/kT}=\sqrt{kT}\,e^{-E_g/kT}\;\sqrt{x}\,e^{-x}.$$

The prefactor is constant at fixed temperature, so the shape is $f(x)=\sqrt{x}\,e^{-x}$. The logarithm has its maximum at the same place as $f$ and is easier to differentiate:

$$\ln f=\tfrac12\ln x-x,\qquad \frac{d\ln f}{dx}=\frac1{2x}-1.$$

This is positive for $x<\tfrac12$ and negative for $x>\tfrac12$. There is thus a single maximum, at $x=\tfrac12$:

$$E_{\rm peak}=E_g+\tfrac12kT,\qquad f_{\max}=\sqrt{\tfrac12}\;e^{-1/2}.$$

At the gap itself there are no states to emit from, and far above it there are few carriers. The peak is where the growth of the one factor balances the decay of the other.

**The half-maximum points**

Set $f$ equal to half its maximum:

$$\sqrt{x}\,e^{-x}=\tfrac12\sqrt{\tfrac12}\;e^{-1/2}.$$

Both sides are positive, so squaring adds no false roots:

$$x\,e^{-2x}=\tfrac14\cdot\tfrac12\cdot e^{-1}=\frac1{8e}.$$

Since $f$ rises from zero to its maximum and then falls back towards zero, there is one root on each side of $x=\tfrac12$. The equation can be rearranged in two ways, and each suits one root.

*Lower root.* Multiply by $e^{2x}$:

$$x=\tfrac18\,e^{2x-1}.$$

Start from $x=0$ and insert each value on the right to get the next:

$$0,\;0.04598,\;0.05041,\;0.05086,\;0.05091,\dots$$

The right-hand side increases with $x$, so the values climb and cannot pass the root. Its slope at a root is $2x$, here about 0.1, so each step cuts the error roughly tenfold. The result is $x_-=0.0509$.

*Upper root.* The same iteration fails here, because its slope $2x$ exceeds one. Write the equation as $e^{2x}=8e\,x$ and take logarithms:

$$2x=1+\ln(8x)\quad\Rightarrow\quad x=\tfrac12\left[1+\ln(8x)\right].$$

Starting from $x=2$,

$$2,\;1.886,\;1.857,\;1.849,\;1.847,\dots\;\to\;x_+=1.846.$$

The slope is now $1/(2x)$, about 0.27 at this root, so the iteration converges.

The width is the difference:

$$\Delta E=(x_+-x_-)\,kT=(1.846-0.051)\,kT=1.795\,kT\approx1.8\,kT.$$

If you want a closed form, use the Lambert function $W(z)$, defined by $We^W=z$. Multiplying $xe^{-2x}=1/(8e)$ by $-2$ gives

$$(-2x)\,e^{-2x}=-\frac1{4e},$$

so $-2x=W(-1/4e)$. The branch $W_0\ge-1$ gives the root with $x\le\tfrac12$, and the branch $W_{-1}\le-1$ gives the other. Hence

$$\Delta E=\tfrac12\left[W_0\!\left(-\tfrac1{4e}\right)-W_{-1}\!\left(-\tfrac1{4e}\right)\right]kT .$$

The line is lopsided. It extends $0.45\,kT$ from the peak down to the lower half-maximum point, but $1.35\,kT$ up to the upper one.

The square root matters for the number 1.8. Suppose the density of pair states were instead a step, as for one pair of subbands in an ideal quantum well. The shape would be $e^{-x}$ for $x>0$. It would peak at the edge and fall to half at $x=\ln2$, giving a width of $0.69\,kT$.

**Numbers for an infrared LED**

Take a GaAs-like device at 300 K with a gap of 1.42 eV, a rough typical value. Then $kT=25.85$ meV, and

$$E_{\rm peak}=1.42+0.0129=1.4329\ \text{eV},\qquad \Delta E=1.795\times25.85=46.4\ \text{meV}.$$

The peak energy corresponds to 865.3 nm. The decimal is kept only to compare calculations that share the same gap; an error of 5 meV in the gap would move the peak by about 3 nm. To convert the width, take the half-maximum energies $E_1<E_2$ and use $\lambda=hc/E$:

$$\Delta\lambda=\frac{hc}{E_1}-\frac{hc}{E_2}=\frac{hc\,(E_2-E_1)}{E_1E_2}\approx\lambda_{\rm peak}\frac{\Delta E}{E_{\rm peak}}
=865.3\times\frac{0.04641}{1.4329}=28.0\ \text{nm}.$$

The approximation replaces $E_1E_2$ by $E_{\rm peak}^2$, which is good when $kT\ll E_g$.

A spectrum plotted per unit wavelength is a slightly different curve. Equal energy must lie in matching intervals, so $I_\lambda=I(E)\,|dE/d\lambda|$, and $|dE/d\lambda|=hc/\lambda^2\propto E^2$. For an extra factor $E^m$ the peak condition becomes

$$\frac1{2x}-1+\frac{m\,kT}{E}=0\quad\Rightarrow\quad x\approx\frac12\left(1+\frac{m\,kT}{E}\right),$$

to first order in $kT/E$. With $m=2$ the peak moves up by $(kT)^2/E\approx0.5$ meV. The full calculation puts the per-wavelength peak at 865.0 nm and its FWHM at 28.6 nm, 2% above the simple conversion. Slowly varying powers of $E$ could be dropped earlier because $E$ itself changes by only $\Delta E/E_{\rm peak}\approx3\%$ across the half-maximum width. Each such power widens the line by about 2% here (46.4 meV becomes 48.1 meV for $E^2$), which is small next to the effects below.

**Can you trust it for a real LED?**

The peak wavelength and a width of a few tens of nanometres are reasonable for a GaAs infrared emitter at room temperature, provided the light comes from band-to-band recombination. Silicon-doped GaAs LEDs emit through impurity levels, at longer wavelengths, and this formula does not describe them. The factor 1.8 is less secure. Below I relax one assumption at a time, keeping 300 K and the 1.42 eV gap unless stated. The other inputs are also rough typical values: $m_e=0.067$ and $m_h=0.5$ free-electron masses, relative permittivity 12.9, and $2\times10^{17}$ cm⁻³ of each carrier.

- *Band filling.* The conduction band has an effective density of states of $4.35\times10^{17}$ cm⁻³, so the electrons are not dilute. Fermi occupations in place of Boltzmann factors give a peak 16.4 meV above the gap and a width of 53 meV, or $2.06\,kT$. At ten times the density the width reaches 103 meV, or $4.0\,kT$. There $F_e-F_h$ already exceeds $E_g$ by about $1.6\,kT$, so the material is past transparency: this is a laser-like injection level, not a usual LED one. An occupation cannot exceed one, so added electrons must go to higher energies, and the $1.8\,kT$ rule fails.

- *A blurred gap.* The lower half-maximum point lies just 1.3 meV above the gap, so the sharp edge of the model should not be taken literally. A Gaussian spread of the gap with a standard deviation of 5 meV nevertheless changes the width little, to 47.5 meV.

- *Electron-hole attraction.* Attraction raises the probability of finding the two carriers at the same point. The exciton Rydberg is 4.8 meV, well below $kT$, which might suggest a small effect. But the pair wavevector in units of the inverse exciton radius is the square root of kinetic energy over Rydberg, and at the peak this is $\sqrt{12.93/4.83}=1.6$. The pair is far from free. Solving the radial Schrödinger equation with a statically screened attraction (Debye length 6.8 nm) gives an enhancement of 3.5 at $x=\tfrac12$ but 2.2 at the upper half-maximum point. The low-energy side gains more, so the line narrows. With the same 5 meV gap spread, the width falls from 47.5 to 31 meV, or $1.2\,kT$. This figure depends strongly on the spread, because the enhancement is largest right at the edge: the width is about 18 meV for a sharp gap, 24 meV for a 2 meV spread and 42 meV for a 10 meV spread. Static screening is itself a crude approximation, so treat this as a size and not a prediction.

- *Reabsorption.* Let the absorption coefficient be $10^4$ cm⁻¹ at $E_g+kT$, growing as $\sqrt{x}$, and let the light cross 1 µm of the same material. The exponent is then $-\sqrt{x}$, and the shape becomes $\sqrt{x}\,e^{-x-\sqrt{x}}$. Setting the derivative of its logarithm to zero and multiplying by $2x$ gives $1-2x-\sqrt{x}=0$, or $(1-2\sqrt{x})(1+\sqrt{x})=0$. The peak is at $x=\tfrac14$, which is 6.5 meV above the gap, and the computed width is 29 meV, or $1.1\,kT$. All the light is given the same path here, and light re-emitted after absorption is not counted. Light generated uniformly throughout the layer crosses less material on average and is narrowed less, to 38 meV. The $\sqrt{x}$ absorption is also the free-particle form. Attraction makes the edge close to a step, and with attraction and the 5 meV spread in both emission and absorption, the same 1 µm path narrows the line by only about 12%, from 31 to 27.5 meV.

- *The gap in operation.* Carriers lower the gap. In the Debye picture, the screening cloud lowers the energy of each carrier by $e^2/(8\pi\epsilon\lambda_D)$, where $\epsilon$ is the permittivity and $\lambda_D$ the Debye length. For an electron and a hole together this is about 16 meV, comparable with the $kT/2=12.9$ meV offset. It is only an estimate of size, because the Debye length here is shorter than the typical distance between carriers. A rigid shift of this kind moves the line without changing its width. It does mean that subtracting $kT/2$ from a measured peak will not give you the low-carrier-density gap to within a few meV.

- *A warm junction.* At 350 K the rule gives a width of 54 meV. With a rough gap slope of $-0.45$ meV/K, the gap falls by 22.5 meV while $kT/2$ grows by about 2 meV, so the peak moves to about 878 nm. Here the shift comes mainly from the gap.

These corrections do not simply add. Filling broadens the line, while attraction and reabsorption narrow it, so a measured width near $1.8\,kT$ would not by itself show that the simple model holds. The result is exact for the spectrum you were given. For a bulk LED it is a first estimate. In the examples above, moderate band filling widens the line by about 15% and strong band filling more than doubles it. Attraction narrows it by about 20 to 60%, depending on how blurred the gap is, and reabsorption over 1 µm narrows it by about 10 to 40%, depending on the shape of the absorption edge. In a real device the sizes depend on the carrier density, the layer thickness and how the effects combine. The values for the base cases are in the numerical output below.

## Computed results

```
Lower root iterates: 0.00000 0.04598 0.05041 0.05086 0.05091 0.05091
Upper root iterates: 2.00000 1.88629 1.85703 1.84921 1.84710 1.84653 1.84637 1.84633 1.84632
Lower half-maximum x: 0.05091
Upper half-maximum x: 1.84632
FWHM / kT: 1.79540
Largest lattice-sum deviation: 0.33 %
Inputs: T 300 K, Eg 1.42 eV, me 0.067, mh 0.5 (m0)
Inputs: permittivity 12.9, density 2.0e+17 cm^-3
kT: 25.85 meV
Peak offset kT/2: 12.93 meV
Peak energy: 1.4329 eV
Lower half-maximum energy: 1.4213 eV
Upper half-maximum energy: 1.4677 eV
Lower half point above gap: 1.32 meV
FWHM in energy: 46.41 meV
Wavelength at energy peak: 865.3 nm
FWHM from wavelength rule: 28.0 nm
Peak of per-wavelength spectrum: 865.0 nm
FWHM of per-wavelength spectrum: 28.6 nm
Conduction-band effective density: 4.35e+17 cm^-3
Electron Fermi level above band edge: -0.62 kT
Fermi filling, working density: peak 16.4 meV above Eg, FWHM 53.2 meV = 2.06 kT
Fermi filling, ten times density: peak 47.9 meV above Eg, FWHM 102.8 meV = 3.98 kT
Gap spread (std dev): 5.0 meV
Gap spread alone: peak 14.1 meV above Eg, FWHM 47.5 meV = 1.84 kT
Debye length: 6.79 nm
Exciton Bohr radius: 11.55 nm
Exciton Rydberg: 4.83 meV
Attraction factor at x=0.5: 3.53
Attraction factor at upper half point: 2.16
Attraction plus gap spread: peak 6.5 meV above Eg, FWHM 31.4 meV = 1.22 kT
Debye estimate of gap shrinkage: 16.4 meV
Absorption at Eg+kT: 1e+04 cm^-1, path 1.0 um
Reabsorption alone: peak 6.5 meV above Eg, FWHM 28.8 meV = 1.12 kT
Hot junction: 350 K, gap slope -0.45 meV/K
Hot gap: 1.3975 eV
Hot peak energy: 1.4126 eV
Hot peak wavelength: 877.7 nm
Hot FWHM: 54.15 meV
```
